\section*{A point charge repeated in an anisotropic crystal}

A charged defect in a periodic supercell interacts with its own images and with a uniform background that keeps the cell neutral. This guide derives that interaction energy for a crystal whose dielectric response depends on direction, and applies it to a model cell of monoclinic $\beta$-Ga$_2$O$_3$. Pause at each \textbf{Predict} and write down your answer before reading on.

\subsection*{The problem and its conventions}

SI units are used. The defect is a point charge $q$, positive when electrons have been removed. The crystal is a linear, homogeneous medium with a constant relative permittivity tensor $\varepsilon$, which is symmetric and positive definite. The supercell vectors are the columns of a matrix $A$, with volume $\Omega=\det A>0$ and length $L=\Omega^{1/3}$. Lattice vectors are $\mathbf R=A\mathbf n$ with integer $\mathbf n$, and reciprocal vectors $\mathbf G$ satisfy $\mathbf G\cdot\mathbf R=2\pi\times$ integer. The periodic potential obeys
\begin{equation}
-\nabla\cdot(\varepsilon\nabla V)=\frac{q}{\varepsilon_0}\left[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1\Omega\right],
\label{pde}
\end{equation}
and its zero is fixed by requiring the cell average of $V$ to vanish. The isolated charge has a potential $V_{\rm iso}$ that solves the same equation with a single delta function, without background, and vanishes at infinity.

\textbf{Predict:} the energy per cell is $\frac12\int\rho V\,d^3r$. What does the background contribute?

It contributes $-\frac{q}{2\Omega}\int V\,d^3r=0$, because $V$ averages to zero. The point charge contributes $\frac12qV(\mathbf 0)$, which diverges, and the isolated charge has the same divergence in $\frac12qV_{\rm iso}(\mathbf 0)$. The difference is finite:
\begin{equation}
E_{\rm PC}=\frac{q\xi}{2},\qquad \xi=\lim_{\mathbf r\to0}\left[V(\mathbf r)-V_{\rm iso}(\mathbf r)\right].
\label{energy}
\end{equation}
The periodic energy contains $E_{\rm PC}$ and the isolated one does not, so the correction to be \emph{added} to a supercell energy is $-E_{\rm PC}$.

\subsection*{Route one: stretch the coordinates}

Look for coordinates in which the medium becomes isotropic. Set
\begin{equation}
\mathbf r'=\varepsilon^{-1/2}\mathbf r,\qquad \nabla=\varepsilon^{-1/2}\nabla'.
\label{map}
\end{equation}
The symmetric root $\varepsilon^{-1/2}$ exists because $\varepsilon$ is symmetric and positive definite. Then $\nabla\cdot\varepsilon\nabla=\nabla'\cdot\varepsilon^{-1/2}\varepsilon\,\varepsilon^{-1/2}\nabla'=\nabla'^2$.

\textbf{Predict:} what happens to the delta function and to the cell volume?

Since $d^3r=\sqrt{\det\varepsilon}\,d^3r'$, the delta function becomes $\delta(\mathbf r)=\delta(\mathbf r')/\sqrt{\det\varepsilon}$, and the transformed cell has volume $\Omega'=\Omega/\sqrt{\det\varepsilon}$. Equation (\ref{pde}) turns into
\begin{equation}
-\nabla'^2V=\frac{q}{\varepsilon_0\sqrt{\det\varepsilon}}\left[\sum_{\mathbf R'}\delta(\mathbf r'-\mathbf R')-\frac1{\Omega'}\right],
\label{iso}
\end{equation}
with $\mathbf R'=\varepsilon^{-1/2}\mathbf R$. This is the problem of charges in vacuum on a deformed lattice, with a reduced source strength. For a single charge the solution is Coulomb's law in $|\mathbf r'|$:
\begin{equation}
V_{\rm iso}(\mathbf r)=\frac{q}{4\pi\varepsilon_0\sqrt{\det\varepsilon}\,s},\qquad s=\sqrt{\mathbf r\cdot\varepsilon^{-1}\cdot\mathbf r}.
\label{viso}
\end{equation}

Check the prefactor with Gauss's law. From $\varepsilon\nabla s=\mathbf r/s$ the displacement is
\begin{equation}
\mathbf D=-\varepsilon_0\varepsilon\nabla V_{\rm iso}=\frac{q\,\mathbf r}{4\pi\sqrt{\det\varepsilon}\,s^3}.
\end{equation}
It points along $\mathbf r$, and its flux through a sphere around the charge is $q$.

For the periodic array, the transformed reciprocal vectors follow from $\mathbf G'\cdot\mathbf r'=\mathbf G\cdot\mathbf r$, which gives $\mathbf G'=\varepsilon^{1/2}\mathbf G$ and $G'^2=\mathbf G\cdot\varepsilon\cdot\mathbf G$. The Fourier coefficients of $V$ are therefore
\begin{equation}
V_{\mathbf G}=\frac{q}{\varepsilon_0\Omega\,\mathbf G\cdot\varepsilon\cdot\mathbf G}\quad(\mathbf G\ne0),\qquad V_{\mathbf 0}=0.
\label{kernel}
\end{equation}

Now define the Madelung constant $\alpha'$ of the transformed lattice. Let $\psi$ be periodic on that lattice, with zero average and $-\nabla'^2\psi=4\pi[\sum\delta(\mathbf r'-\mathbf R')-1/\Omega']$. Near the origin $\psi-1/r'$ has a smooth source, so it has a limit there, which is written
\begin{equation}
\lim_{\mathbf r'\to0}\left[\psi(\mathbf r')-\frac1{r'}\right]=-\frac{\alpha'}{L'},\qquad L'=\Omega'^{1/3}=\frac{L}{(\det\varepsilon)^{1/6}}.
\label{madelung}
\end{equation}
The length in this definition is the cube root of the cell volume. Comparison with (\ref{iso}) shows $V=q\psi/(4\pi\varepsilon_0\sqrt{\det\varepsilon})$.

\textbf{Predict:} which power of $\det\varepsilon$ multiplies $L$ in the energy?

The source strength supplies the power $1/2$ in the denominator and $L'$ supplies $-1/6$, which leaves $1/3$. With (\ref{energy}),
\begin{equation}
E_{\rm PC}=-\frac{\alpha'q^2}{8\pi\varepsilon_0(\det\varepsilon)^{1/3}L}.
\label{result}
\end{equation}
For $\varepsilon$ equal to a scalar times the unit matrix, $(\det\varepsilon)^{1/3}$ is that scalar. The transformed lattice is then a uniformly scaled copy of the original one and has the same Madelung constant.

\subsection*{Route two: let the charge diffuse}

The second route stays in the physical coordinates. Replace each delta function by a cloud that spreads with an artificial time $t$, which has the dimension of a squared length. The Gaussian
\begin{equation}
K_t(\mathbf r)=\int\frac{d^3k}{(2\pi)^3}e^{i\mathbf k\cdot\mathbf r-t\,\mathbf k\cdot\varepsilon\cdot\mathbf k}
=\frac{e^{-s^2/4t}}{(4\pi t)^{3/2}\sqrt{\det\varepsilon}}
\label{heat}
\end{equation}
satisfies $\partial_tK_t=\nabla\cdot\varepsilon\nabla K_t$ and starts as $\delta(\mathbf r)$. Place one on every lattice point and subtract the mean. Poisson summation gives
\begin{equation}
u_t(\mathbf r)=\sum_{\mathbf R}K_t(\mathbf r-\mathbf R)-\frac1\Omega
=\frac1\Omega\sum_{\mathbf G\neq0}e^{i\mathbf G\cdot\mathbf r-t\,\mathbf G\cdot\varepsilon\cdot\mathbf G}.
\label{u}
\end{equation}

\textbf{Predict:} what does $-\nabla\cdot\varepsilon\nabla$ give when it acts on $\int_0^\infty u_t\,dt$?

It gives $-\int_0^\infty\partial_tu_t\,dt=u_0-u_\infty$. The second form in (\ref{u}) shows $u_\infty=0$, and $u_0$ is the bracket of (\ref{pde}). Hence
\begin{equation}
V(\mathbf r)=\frac q{\varepsilon_0}\int_0^\infty u_t(\mathbf r)\,dt .
\label{time}
\end{equation}
Its average is zero because each $u_t$ has zero average. A periodic solution of the homogeneous equation is a constant, so this is the required potential.

Split the integral at any $t_0>0$. Use the lattice form of $u_t$ below $t_0$ and the reciprocal form above it. The early part needs
\begin{equation}
\int_0^{t_0}K_t\,dt=\frac{\mathrm{erfc}\left(s/2\sqrt{t_0}\right)}{4\pi\sqrt{\det\varepsilon}\,s},
\label{early}
\end{equation}
which is confirmed by differentiating with respect to $t_0$. Letting $t_0\to\infty$ gives $V_{\rm iso}$ again, this time without a change of coordinates. With $s_{\mathbf R}$ the value of $s$ at $\mathbf r-\mathbf R$,
\begin{equation}
V(\mathbf r)=\frac q{\varepsilon_0}\left[\sum_{\mathbf R}\frac{\mathrm{erfc}(s_{\mathbf R}/2\sqrt{t_0})}{4\pi\sqrt{\det\varepsilon}\,s_{\mathbf R}}
+\sum_{\mathbf G\ne0}\frac{e^{i\mathbf G\cdot\mathbf r-t_0\mathbf G\cdot\varepsilon\cdot\mathbf G}}{\Omega\,\mathbf G\cdot\varepsilon\cdot\mathbf G}-\frac{t_0}\Omega\right].
\label{ewald}
\end{equation}

\textbf{Predict:} subtract $V_{\rm iso}$ and let $\mathbf r\to0$. What remains of the term $\mathbf R=0$?

The difference $\mathrm{erfc}-1=-\mathrm{erf}$ remains, and $\mathrm{erf}(s/2\sqrt{t_0})/s\to1/\sqrt{\pi t_0}$. So
\begin{equation}
\xi=\frac q{\varepsilon_0}\left[\sum_{\mathbf R\ne0}\frac{\mathrm{erfc}(s_{\mathbf R}/2\sqrt{t_0})}{4\pi\sqrt{\det\varepsilon}\,s_{\mathbf R}}
+\sum_{\mathbf G\ne0}\frac{e^{-t_0\mathbf G\cdot\varepsilon\cdot\mathbf G}}{\Omega\,\mathbf G\cdot\varepsilon\cdot\mathbf G}-\frac{t_0}\Omega-\frac{1}{4\pi\sqrt{\det\varepsilon}\sqrt{\pi t_0}}\right],
\label{xi}
\end{equation}
where $s_{\mathbf R}$ is now taken at $\mathbf r=0$.

To expose the size dependence, collect the shape of cell and tensor in one dimensionless matrix of unit determinant,
\begin{equation}
M=\frac{A^{T}\varepsilon^{-1}A}{\ell^2},\qquad \ell=\frac{L}{(\det\varepsilon)^{1/6}},
\label{M}
\end{equation}
and write $B(\mathbf x)=\mathbf x\cdot M\cdot\mathbf x$ and $\bar B(\mathbf x)=\mathbf x\cdot M^{-1}\cdot\mathbf x$. For integer vectors $\mathbf n$ and $\mathbf m$ that label $\mathbf R$ and $\mathbf G$,
\begin{equation}
s_{\mathbf R}^2=\ell^2B(\mathbf n),\qquad \mathbf G\cdot\varepsilon\cdot\mathbf G=\frac{4\pi^2}{\ell^2}\bar B(\mathbf m).
\end{equation}
Choose $t_0=\sigma\ell^2/4\pi$ with a pure number $\sigma>0$, and use $\Omega=\ell^3\sqrt{\det\varepsilon}$ and $\ell\sqrt{\det\varepsilon}=(\det\varepsilon)^{1/3}L$. Equation (\ref{xi}) becomes $\xi=-q\alpha'/[4\pi\varepsilon_0(\det\varepsilon)^{1/3}L]$ with
\begin{equation}
\alpha'=\sigma+\frac2{\sqrt\sigma}-\sum_{\mathbf n\ne0}\left[\frac{e^{-\pi\sigma\bar B(\mathbf n)}}{\pi\bar B(\mathbf n)}+\frac{\mathrm{erfc}\sqrt{\pi B(\mathbf n)/\sigma}}{\sqrt{B(\mathbf n)}}\right].
\label{alpha}
\end{equation}
Multiplication by $q/2$ reproduces (\ref{result}). Because $t_0$ was arbitrary, $\alpha'$ does not depend on $\sigma$.

\textbf{Predict:} why is this number the Madelung constant of the transformed lattice?

Equation (\ref{alpha}) contains the cell and the tensor through $M$ alone. A vacuum lattice with cell matrix $\varepsilon^{-1/2}A$ has the same $M$ and therefore the same constant. Enlarging all cell edges by one common factor also leaves $M$ unchanged, so $E_{\rm PC}$ falls as $1/L$ at fixed cell shape.

\subsection*{What each route assumes}

Both routes assume a point charge, a linear and homogeneous medium with a constant, symmetric, positive definite $\varepsilon$, a uniform compensating background, and a potential of zero average.

Route one assumes in addition that the Madelung problem of a vacuum lattice has been solved. It fixes the dependence on $q$, $\det\varepsilon$ and $L$ by a change of variables, and leaves the value of $\alpha'$ to that solution.

Route two assumes no solved lattice problem and no stretched coordinates. It uses Poisson summation and the decay of $u_t$ at late times, which follows from positive definiteness because $\mathbf G\cdot\varepsilon\cdot\mathbf G>0$ for every $\mathbf G\ne0$. In return it supplies the value of $\alpha'$.

\subsection*{Site potentials for the alignment}

The same sum gives the model potential at an atomic site $\mathbf r=A\mathbf f$, where $\mathbf f$ holds fractional coordinates measured from the defect.

\textbf{Predict:} should the term $\mathbf R=0$ be dropped here?

No. An atom feels the defect itself as well as its images. In the variables of (\ref{alpha}), equation (\ref{ewald}) reads
\begin{equation}
V(A\mathbf f)=\frac{q}{4\pi\varepsilon_0(\det\varepsilon)^{1/3}L}\left[\sum_{\mathbf n}\frac{\mathrm{erfc}\sqrt{\pi B(\mathbf n-\mathbf f)/\sigma}}{\sqrt{B(\mathbf n-\mathbf f)}}
+\sum_{\mathbf m\ne0}\frac{\cos(2\pi\mathbf m\cdot\mathbf f)\,e^{-\pi\sigma\bar B(\mathbf m)}}{\pi\bar B(\mathbf m)}-\sigma\right].
\label{site}
\end{equation}
Let $\Delta V_i$ be the electrostatic potential at site $i$ in the defect cell minus that in the perfect cell. Average the difference from the model over $N$ sites far from the defect and its images:
\begin{equation}
C=\frac1N\sum_{i=1}^{N}\left[\Delta V_i-V(\mathbf r_i)\right].
\label{offset}
\end{equation}
Take as a premise that $C$ is a constant offset of the potential zero. Removing it shifts the potential by $-C$ and the energy of a net charge $q$ by $-qC$. The full correction to be added is then
\begin{equation}
E_{\rm corr}=-E_{\rm PC}-qC .
\label{total}
\end{equation}

\subsection*{A model cell of $\beta$-Ga$_2$O$_3$}

Choose orthogonal axes $x\parallel a^*$, $y\parallel b$, $z\parallel c$.

\textbf{Predict:} which off-diagonal element can a monoclinic tensor have in this frame?

The twofold axis along $b$ reverses $x$ and $z$ and keeps $y$. This forbids $\varepsilon_{xy}$ and $\varepsilon_{yz}$ and allows $\varepsilon_{xz}$.

The compiled static dielectric constant along $a^*$ at room temperature is 10.2 (Gopalan 2020), taken here as $\varepsilon_{xx}$. The other elements are assumed: $\varepsilon_{yy}=$ 11, $\varepsilon_{zz}=$ 12.5 and $\varepsilon_{xz}=$ 0.5. The supercell is assumed too. Its first vector has $x$ component 11.6 \AA\ and $z$ component $-$2.9 \AA, its second vector is 9 \AA\ along $y$, and its third is 11.5 \AA\ along $z$. The numbers below therefore belong to this model. Let the defect carry $q=+$2$e$.

The cell gives $L=$ 10.63 \AA\ and the tensor gives $(\det\varepsilon)^{1/3}=$ 11.19. With $\sigma=1$ and each component of $\mathbf n$ running from $-3$ to $3$, equation (\ref{alpha}) yields $\alpha'=$ 2.7796. Equation (\ref{result}) then gives
\begin{center}
$E_{\rm PC}=$ −0.673 eV.
\end{center}

\textbf{Predict:} does the point-charge term raise or lower the supercell energy when it is applied as a correction?

Here $\alpha'$ is positive, so $E_{\rm PC}$ is negative and the correction $-E_{\rm PC}$ raises the energy.

Compare a scalar treatment that replaces $\varepsilon$ by one third of its trace and keeps the original lattice. Its Madelung constant is 2.7859 and its energy is −0.672 eV, which differs from the tensor result by 1.29 meV.

If the ions are held fixed, the high-frequency constant takes the place of the static one. Its compiled isotropic value is 3.57 (M. Schubert 2016, temperature not stated). The same cell and charge then give $E_{\rm PC}=$ −2.11 eV, which is larger in magnitude.

Now align at the point $\mathbf f=(\frac12,\frac12,\frac12)$. Equation (\ref{site}) gives a model potential of −0.196 V there. Suppose that a supercell calculation returns $\Delta V=-$0.15 V at a single sampled site at this point. The offset is $C=$ 0.0462 V, and (\ref{total}) gives $E_{\rm corr}=$ 0.581 eV.

\subsection*{Try it yourself}

A model medium has the diagonal tensor $\varepsilon=\mathrm{diag}(1,1,4)$. An orthorhombic supercell has edges $d$, $d$ and $2d$ along the same axes. Find $E_{\rm PC}$ without summing over this cell.

\textbf{Answer.} The map divides the third edge by 2, so the transformed lattice is simple cubic with edge $d$. Equation (\ref{alpha}) with $M$ equal to the unit matrix gives $\alpha'=$ 2.83730. Here $(\det\varepsilon)^{1/3}L=4^{1/3}\,2^{1/3}d=2d$, and therefore
\begin{equation}
E_{\rm PC}=-\frac{\alpha'q^2}{16\pi\varepsilon_0d}.
\end{equation}